# Gradient Moments, Flow Phase and Convection in Diffusion NMR: verification in Python

```python
"""
Result under test: phase = integral of f(t) x(t) dt / hbar for a moving spin.
A bipolar pair gives -q*Delta*v; a 1:-2:1 waveform gives zero for constant v;
a double echo (effective lobes + - - +) measures D without convection bias
as long as every spin keeps its velocity during the sequence.
Symbols: f = slope of the Zeeman energy (eV/angstrom), delta = lobe duration,
Delta = spacing of leading edges in a pair, q = f*delta/hbar (1/angstrom),
D = diffusion coefficient, v = velocity, a = acceleration, b = attenuation
factor in exp(-b D), W = width of the profile v(y) = v0 cos(pi y / W).
Lengths are in angstrom, energies in eV, times in seconds.
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.special import j0

HBAR = constants.hbar / constants.e          # eV s
ANGSTROM = constants.angstrom                # m


def spin_phase(lobes, pi_times, x0, v, a=0.0, steps=400):
    """Propagate a spin-1/2 state; lobes are (start, duration, slope)."""
    up, down = 1 / np.sqrt(2) + 0j, 1 / np.sqrt(2) + 0j
    waiting = list(pi_times)
    for start, duration, slope in lobes:
        while waiting and waiting[0] <= start:
            up, down = -1j * down, -1j * up   # pi rotation about x
            waiting.pop(0)
        dt = duration / steps
        for k in range(steps):
            t = start + (k + 0.5) * dt
            angle = slope * (x0 + v * t + a * t * t / 2) * dt / HBAR
            up *= np.exp(-0.5j * angle)
            down *= np.exp(0.5j * angle)
    return np.angle(np.conj(up) * down)


def brownian_b(lobes, points=300):
    """Half the phase variance per unit D, from the covariance 2 D min(t,t')."""
    times, weights = [], []
    for start, duration, slope in lobes:
        dt = duration / points
        times.append(start + (np.arange(points) + 0.5) * dt)
        weights.append(np.full(points, slope * dt / HBAR))
    t, w = np.concatenate(times), np.concatenate(weights)
    return w @ np.minimum.outer(t, t) @ w


def transport_signal(lobes, D, v0, W, size=16, steps=60):
    """Solve m_t = -v(y) m_x + D (m_xx + m_yy) + i f x m / hbar.
    With m = A(y,t) exp(i k(t) x), A is expanded in cos(n pi y / W)."""
    n = np.arange(size)
    profile = np.zeros((size, size))
    profile[1, 0] = 1.0
    for col in range(1, size):
        profile[col - 1, col] = 0.5
        if col + 1 < size:
            profile[col + 1, col] = 0.5
    spread = np.diag(D * (n * np.pi / W) ** 2)
    identity = np.eye(size)

    def advance(A, k, dt):
        rate = -D * k * k * identity - spread - 1j * k * v0 * profile
        return expm(rate * dt) @ A

    A = np.zeros(size, complex)
    A[0] = 1.0
    k, now = 0.0, 0.0
    for start, duration, slope in lobes:
        if start - now > 1e-12:
            A = advance(A, k, start - now)
        dt = duration / steps
        dk = slope * dt / HBAR
        for _ in range(steps):
            A = advance(A, k + dk / 2, dt)
            k += dk
        now = start + duration
    return A[0]                              # average over y


def pair(f, delta, Delta):
    return [(0.0, delta, f), (Delta, delta, -f)]


def double(f, delta, Delta):
    T = Delta + delta
    return pair(f, delta, Delta) + [(T, delta, -f), (T + Delta, delta, f)]


# Round model parameters
f, delta, Delta = 2e-18, 0.002, 0.05
D, v0, W = 2e11, 2e6, 5e7
T = Delta + delta
q = f * delta / HBAR

# Phases for constant velocity and constant acceleration
x0, v, a = 1e5, 1e6, 5e7
bipolar = pair(f, delta, Delta)
one_two_one = [(0, delta, f), (Delta, delta, -2 * f), (2 * Delta, delta, f)]
by_duration = [(0, delta, f), (delta, 2 * delta, -f), (3 * delta, delta, f)]
phase_bipolar = spin_phase(bipolar, [], x0, v)
phase_121 = spin_phase(one_two_one, [], x0, v)
phase_121_acc = spin_phase(one_two_one, [], x0, v, a)
assert np.isclose(phase_bipolar, -q * Delta * v, rtol=1e-8)
assert abs(phase_121) < 1e-9
assert np.isclose(phase_121_acc, q * Delta**2 * a, rtol=1e-5)
assert abs(spin_phase(by_duration, [], x0, v)) < 1e-9
assert np.isclose(spin_phase(by_duration, [], x0, v, a),
                  2 * q * delta**2 * a, rtol=1e-4)

# Physical double echo: equal-sign lobes and two pi pulses
physical = [(s, delta, f) for s in (0, Delta, T, T + Delta)]
pi_times = [T / 2, 3 * T / 2]
echo1 = spin_phase(physical[:2], pi_times[:1], x0, v0)
echo2 = spin_phase(physical, pi_times, x0, v0)
assert np.isclose(echo1, q * Delta * v0, rtol=1e-8)
assert abs(echo2) < 1e-9
assert np.isclose(spin_phase(physical, pi_times, x0, v, a),
                  q * Delta * T * a, rtol=1e-5)
# Control: repeating the pair without inversion must not compensate
repeated = bipolar + [(T, delta, f), (T + Delta, delta, -f)]
phase_repeated = spin_phase(repeated, [], x0, v)
assert np.isclose(phase_repeated, -2 * q * Delta * v, rtol=1e-8)

# Diffusion factors against the Brownian covariance
b1 = q**2 * (Delta - delta / 3)
b2 = 2 * b1
b121 = q**2 * (2 * Delta - delta)
assert np.isclose(brownian_b(bipolar), b1, rtol=1e-5)
assert np.isclose(brownian_b(double(f, delta, Delta)), b2, rtol=1e-5)
assert np.isclose(brownian_b(one_two_one), b121, rtol=1e-5)

# Weak-gradient bias for a skewed set of velocities
velocities = v0 * ((np.arange(2000) + 0.5) / 2000) ** 2
weak = 0.05
average = abs(np.mean(np.exp(1j * weak * q * Delta * velocities)))
bias_skewed = -np.log(average) / (weak**2 * b1)
assert np.isclose(bias_skewed, np.var(velocities) * Delta**2
                  / (2 * (Delta - delta / 3)), rtol=1e-3)

# Convection and diffusion together
S1 = abs(transport_signal(bipolar, D, v0, W))
S2 = abs(transport_signal(double(f, delta, Delta), D, v0, W))
D1, D2 = -np.log(S1) / b1, -np.log(S2) / b2
flow_factor = j0(q * Delta * v0)
assert np.isclose(D1, D - np.log(flow_factor) / b1, rtol=1e-4)
assert np.isclose(D2, D, rtol=1e-4)
assert D1 > 1.1 * D
mean_v2 = v0**2 / 2
bias_weak = mean_v2 * Delta**2 / (2 * (Delta - delta / 3))

# Remainder from diffusion across the profile, short lobes and slow decay;
# the 5 percent tolerance covers neglected orders in delta/Delta, kappa*Delta
W_test, short = 3e6, delta / 10
lobes_short = double(10 * f, short, Delta)
b_short = 2 * q**2 * (Delta - short / 3)
S_flow = abs(transport_signal(lobes_short, D, v0, W_test))
S_rest = abs(transport_signal(lobes_short, D, 0.0, W_test))
remainder = -np.log(S_flow / S_rest) / b_short
kappa_test = D * (np.pi / W_test) ** 2
assert np.isclose(remainder, mean_v2 * kappa_test * Delta**2 / 3, rtol=0.05)

# Narrow channel, where full compensation fails
W_narrow = 1e6
S_narrow = abs(transport_signal(double(f, delta, Delta), D, v0, W_narrow))
D_narrow = -np.log(S_narrow) / b2
kappa_narrow = D * (np.pi / W_narrow) ** 2
estimate_narrow = mean_v2 * kappa_narrow * Delta**2 / 3
assert D_narrow > 1.005 * D

# Acceleration of a spin turning in a roll of radius W/2
a_turn = v0**2 / (W / 2)
phase_turn = spin_phase(physical, pi_times, x0, v0, a_turn)
assert np.isclose(phase_turn, q * Delta * T * a_turn, rtol=1e-4)

gamma = constants.physical_constants["proton gyromag. ratio"][0]
gradient = f / HBAR / ANGSTROM / gamma

print(f"hbar = {HBAR:.6e} eV s")
print(f"energy slope f = {f:.3e} eV/angstrom")
print(f"same slope as proton field gradient = {gradient:.4f} T/m")
print(f"lobe duration delta = {delta:.4f} s")
print(f"lobe spacing Delta = {Delta:.4f} s")
print(f"pair separation T = {T:.4f} s")
print(f"q = {q:.4e} 1/angstrom")
print(f"test velocity v = {v:.3e} angstrom/s")
print(f"bipolar phase at v = {phase_bipolar:.5f} rad")
print(f"1:-2:1 phase at v, magnitude = {abs(phase_121):.6f} rad")
print(f"repeated pair (+ - + -) phase at v = {phase_repeated:.5f} rad")
print(f"test acceleration a = {a:.3e} angstrom/s^2")
print(f"1:-2:1 phase at v and a = {phase_121_acc:.5f} rad")
print(f"true D = {D:.4e} angstrom^2/s")
print(f"peak convection velocity v0 = {v0:.3e} angstrom/s")
print(f"mean square velocity = {mean_v2:.3e} angstrom^2/s^2")
print(f"profile width W = {W:.3e} angstrom")
print(f"first-echo phase at v0 = {echo1:.5f} rad")
print(f"second-echo phase at v0, magnitude = {abs(echo2):.6f} rad")
print(f"b single echo = {b1:.4e} s/angstrom^2")
print(f"b double echo = {b2:.4e} s/angstrom^2")
print(f"b 1:-2:1 amplitude form = {b121:.4e} s/angstrom^2")
print(f"b*D single echo = {b1 * D:.4f} (no unit)")
print(f"b*D double echo = {b2 * D:.4f} (no unit)")
print(f"flow factor J0 single echo = {flow_factor:.5f} (no unit)")
print(f"signal single echo = {S1:.5f} (no unit)")
print(f"signal double echo = {S2:.5f} (no unit)")
print(f"apparent D single echo = {D1:.4e} angstrom^2/s")
print(f"apparent D double echo = {D2:.4e} angstrom^2/s")
print(f"apparent D single echo, SI = {D1 * ANGSTROM**2:.4e} m^2/s")
print(f"apparent D double echo, SI = {D2 * ANGSTROM**2:.4e} m^2/s")
print(f"bias single echo = {D1 - D:.3e} angstrom^2/s")
print(f"bias single echo, relative = {100 * (D1 / D - 1):.2f} percent")
print(f"weak-gradient bias estimate = {bias_weak:.3e} angstrom^2/s")
print(f"turning acceleration = {a_turn:.3e} angstrom/s^2")
print(f"double-echo phase from turning = {phase_turn:.5f} rad")
print(f"narrow channel width = {W_narrow:.3e} angstrom")
print(f"narrow channel kappa = {kappa_narrow:.4f} 1/s")
print(f"narrow channel apparent D, double = {D_narrow:.4e} angstrom^2/s")
print(f"narrow channel bias, double = {D_narrow - D:.3e} angstrom^2/s")
print(f"narrow channel bias estimate = {estimate_narrow:.3e} angstrom^2/s")
print(f"narrow channel bias, relative = {100 * (D_narrow / D - 1):.2f} percent")
print("PASS")
```

Running it gives:

```
hbar = 6.582120e-16 eV s
energy slope f = 2.000e-18 eV/angstrom
same slope as proton field gradient = 0.1136 T/m
lobe duration delta = 0.0020 s
lobe spacing Delta = 0.0500 s
pair separation T = 0.0520 s
q = 6.0771e-06 1/angstrom
test velocity v = 1.000e+06 angstrom/s
bipolar phase at v = -0.30385 rad
1:-2:1 phase at v, magnitude = 0.000000 rad
repeated pair (+ - + -) phase at v = -0.60771 rad
test acceleration a = 5.000e+07 angstrom/s^2
1:-2:1 phase at v and a = 0.75963 rad
true D = 2.0000e+11 angstrom^2/s
peak convection velocity v0 = 2.000e+06 angstrom/s
mean square velocity = 2.000e+12 angstrom^2/s^2
profile width W = 5.000e+07 angstrom
first-echo phase at v0 = 0.60771 rad
second-echo phase at v0, magnitude = 0.000000 rad
b single echo = 1.8219e-12 s/angstrom^2
b double echo = 3.6438e-12 s/angstrom^2
b 1:-2:1 amplitude form = 3.6192e-12 s/angstrom^2
b*D single echo = 0.3644 (no unit)
b*D double echo = 0.7288 (no unit)
flow factor J0 single echo = 0.90978 (no unit)
signal single echo = 0.63196 (no unit)
signal double echo = 0.48250 (no unit)
apparent D single echo = 2.5189e+11 angstrom^2/s
apparent D double echo = 2.0000e+11 angstrom^2/s
apparent D single echo, SI = 2.5189e-09 m^2/s
apparent D double echo, SI = 2.0000e-09 m^2/s
bias single echo = 5.189e+10 angstrom^2/s
bias single echo, relative = 25.95 percent
weak-gradient bias estimate = 5.068e+10 angstrom^2/s
turning acceleration = 1.600e+05 angstrom/s^2
double-echo phase from turning = 0.00253 rad
narrow channel width = 1.000e+06 angstrom
narrow channel kappa = 1.9739 1/s
narrow channel apparent D, double = 2.0327e+11 angstrom^2/s
narrow channel bias, double = 3.270e+09 angstrom^2/s
narrow channel bias estimate = 3.290e+09 angstrom^2/s
narrow channel bias, relative = 1.63 percent
PASS
```
